# Site Competition and the Carbon Dependence of N and Al in SiC: a program that tests the result

```python
"""Site competition of N and Al in SiC.

Result under test: with mu_C + mu_Si = g, nitrogen on C sites and aluminium
on Si sites have slopes d ln(conc)/d(mu_C/kT) = -1 and +1 at fixed Fermi level
and fixed dopant potentials. With charge neutrality the slopes become -s and
+s, s = (n+p)/(n+p+D+A).
mu_X: chemical potential (eV); g: formation free energy per SiC pair (eV);
D, A: ionised N donors and Al acceptors; n, p: electrons and holes (cm^-3);
phi: (Fermi level - intrinsic level)/kT. All parameters are round model values.
"""
from copy import deepcopy
from itertools import product
from math import exp, log, sqrt
from scipy.constants import k, e
from scipy.optimize import brentq

T = 1800.0
kT = k * T / e
g = -0.6
site_density = 5e22
n_i = 1e17
step = 1e-3

# Energies of each occupant on the carbon and silicon sublattices, in eV.
site_energy = {
    "C_site": {"C": -0.3, "Si": 3.5, "N": 1.6, "Al": 4.0, "V": 3.0},
    "Si_site": {"C": 3.5, "Si": -0.3, "N": 4.0, "Al": 1.8, "V": 3.0},
}
sites = ("C_site", "C_site", "Si_site", "Si_site")
species = ("C", "Si", "N", "Al", "V")


def enumerate_crystal(mu_C, mu_N=0.0, mu_Al=0.0, energies=site_energy,
                      mu_Si=None):
    """Average site occupations from a sum over every microstate."""
    if mu_Si is None:
        mu_Si = g - mu_C
    mu = {"C": mu_C, "Si": mu_Si, "N": mu_N, "Al": mu_Al, "V": 0.0}
    occupation = {(s, x): 0.0 for s in energies for x in species}
    Z = 0.0
    for state in product(species, repeat=len(sites)):
        energy = sum(energies[s][x] for s, x in zip(sites, state))
        supplied = sum(mu[x] for x in state)
        weight = exp(-(energy - supplied) / kT)
        Z += weight
        for s, x in zip(sites, state):
            occupation[s, x] += weight / 2
    return {key: val / Z for key, val in occupation.items()}, log(Z)


def slope(quantity, mu_C):
    """d ln(quantity)/d(mu_C/kT) by a central difference."""
    up, down = quantity(mu_C + step), quantity(mu_C - step)
    return kT * (log(up) - log(down)) / (2 * step)


def total(dopant, mu_C, **options):
    occ, _ = enumerate_crystal(mu_C, **options)
    return occ["C_site", dopant] + occ["Si_site", dopant]


# Formation energies at mu_C = 0 and the intrinsic Fermi level.
E_D = site_energy["C_site"]["N"] - site_energy["C_site"]["C"]
E_A = site_energy["Si_site"]["Al"] - site_energy["Si_site"]["Si"] + g

# Exact competition ratios, pair equilibrium and fixed-Fermi-level slopes.
for mu_C in (g, g / 2, 0.0):
    occ, log_Z = enumerate_crystal(mu_C)
    ratio_N = occ["C_site", "N"] / occ["C_site", "C"]
    ratio_Al = occ["Si_site", "Al"] / occ["Si_site", "Si"]
    assert abs(ratio_N / exp(-(E_D + mu_C) / kT) - 1) < 1e-9
    assert abs(ratio_Al / exp(-(E_A - mu_C) / kT) - 1) < 1e-9
    assert abs(log_Z / 2) < 1e-3
    # Tolerance allows for the finite dopant fraction.
    assert abs(slope(lambda m: total("N", m), mu_C) + 1) < 1e-3
    assert abs(slope(lambda m: total("Al", m), mu_C) - 1) < 1e-3
    for site, expected in (("C_site", -1), ("Si_site", 1)):
        vacancy_slope = slope(
            lambda m: enumerate_crystal(m)[0][site, "V"], mu_C)
        assert abs(vacancy_slope - expected) < 1e-3

slope_N = slope(lambda m: total("N", m), g / 2)
slope_Al = slope(lambda m: total("Al", m), g / 2)
# Without the pair-equilibrium link, carbon no longer controls Al.
slope_unlinked = slope(lambda m: total("Al", m, mu_Si=g / 2), g / 2)
assert abs(slope_unlinked) < 1e-3

# Weak site preference: nitrogen can also enter silicon sites cheaply.
weak_energy = deepcopy(site_energy)
weak_energy["Si_site"]["N"] = 1.9
weak_results = []
for mu_C in (g, g / 2, 0.0):
    occ, _ = enumerate_crystal(mu_C, energies=weak_energy)
    on_C, on_Si = occ["C_site", "N"], occ["Si_site", "N"]
    fraction_Si = on_Si / (on_C + on_Si)
    measured = slope(lambda m: total("N", m, energies=weak_energy), mu_C)
    assert abs(measured - (2 * fraction_Si - 1)) < 1e-3
    weak_results.append((mu_C, fraction_Si, measured))
assert weak_results[0][2] < 0 < weak_results[-1][2]

# Dopant potentials pinned by coexistence with Si3N4 or Al4C3.
G_nitride = 0.4
G_carbide = 0.4


def nitride_limited(mu_C):
    mu_N = brentq(lambda m: 3 * (g - mu_C) + 4 * m - G_nitride, -5, 5)
    return total("N", mu_C, mu_N=mu_N)


def carbide_limited(mu_C):
    mu_Al = brentq(lambda m: 4 * m + 3 * mu_C - G_carbide, -5, 5)
    return total("Al", mu_C, mu_Al=mu_Al)


limited_N = slope(nitride_limited, g / 2)
limited_Al = slope(carbide_limited, g / 2)
assert abs(limited_N + 0.25) < 1e-3
assert abs(limited_Al - 0.25) < 1e-3


def concentrations(mu_C, phi, use_N=True, use_Al=True):
    D = use_N * site_density * exp(-(E_D + mu_C) / kT - phi)
    A = use_Al * site_density * exp(-(E_A - mu_C) / kT + phi)
    return D, A, n_i * exp(phi), n_i * exp(-phi)


def neutral_crystal(mu_C, use_N=True, use_Al=True):
    """Solve charge neutrality numerically; return D, A, n, p, phi."""
    def imbalance(phi):
        D, A, n, p = concentrations(mu_C, phi, use_N, use_Al)
        return log(D + p) - log(A + n)
    phi = brentq(imbalance, -30, 30, xtol=1e-13)
    return (*concentrations(mu_C, phi, use_N, use_Al), phi)


# Coupled doping: closed Fermi level, slopes and invariant product.
coupled = []
products = []
for mu_C in (g, -0.4, -0.2, 0.0):
    D, A, n, p, phi = neutral_crystal(mu_C)
    D_ref, A_ref, _, _ = concentrations(mu_C, 0.0)
    phi_formula = 0.5 * log((n_i + D_ref) / (n_i + A_ref))
    s = (n + p) / (n + p + D + A)
    donor_slope = slope(lambda m: neutral_crystal(m)[0], mu_C)
    acceptor_slope = slope(lambda m: neutral_crystal(m)[1], mu_C)
    assert abs(phi - phi_formula) < 1e-10
    assert abs(donor_slope + s) < 1e-4
    assert abs(acceptor_slope - s) < 1e-4
    coupled.append((mu_C, D, A, n, p, phi, acceptor_slope))
    products.append(D * A)
assert max(products) / min(products) - 1 < 1e-9

# Each dopant alone.
single = []
for label, use_N, use_Al, index, sign in (
        ("N", True, False, 0, -1), ("Al", False, True, 1, 1)):
    for mu_C in (g, 0.0):
        values = neutral_crystal(mu_C, use_N, use_Al)
        D, A, n, p, phi = values
        measured = slope(
            lambda m: neutral_crystal(m, use_N, use_Al)[index], mu_C)
        assert abs(measured - sign * (n + p) / (n + p + D + A)) < 1e-4
        single.append((label, mu_C, values[index], measured))

# Strong doping by nitrogen alone approaches the square-root law.
saved_n_i = n_i
n_i = 1e13
strong_slope = slope(lambda m: neutral_crystal(m, True, False)[0], g)
n_i = saved_n_i
assert abs(strong_slope + 0.5) < 1e-4

crossover = brentq(lambda m: neutral_crystal(m)[4], g, 0.0)
assert abs(crossover - (E_A - E_D) / 2) < 1e-9

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"SiC pair formation free energy g: {g:.2f} eV")
print(f"Sites per sublattice: {site_density:.2e} cm^-3")
print(f"Intrinsic carrier density: {n_i:.2e} cm^-3")
print(f"Formation energies at mu_C=0: N {E_D:.2f}, Al {E_A:.2f} eV")
print(f"Full-range carbon activity ratio: {exp(-g / kT):.2f} (no unit)")
print("Slopes are d ln(concentration)/d(mu_C/kT), no unit")
print(f"Enumerated slopes, fixed Fermi level: N {slope_N:.4f}, "
      f"Al {slope_Al:.4f}")
print(f"Al slope with mu_Si held fixed: {abs(slope_unlinked):.4f}")
print(f"Precipitate-limited slopes: N {limited_N:.4f}, Al {limited_Al:.4f}")
print("Fixed intrinsic Fermi level (eV; cm^-3):")
for mu_C in (g, 0.0):
    D, A, _, _ = concentrations(mu_C, 0.0)
    print(f"  mu_C={mu_C:.2f}: N={D:.3e}, Al={A:.3e}")
print("One dopant alone, with neutrality (eV; cm^-3; slope):")
for label, mu_C, amount, measured in single:
    print(f"  {label}, mu_C={mu_C:.2f}: {amount:.3e}; {measured:.4f}")
print(f"Strong N-only doping, n_i=1e13 cm^-3: slope {strong_slope:.4f}")
print("Both dopants, with neutrality (eV; cm^-3):")
for mu_C, D, A, n, p, phi, s in coupled:
    print(f"  mu_C={mu_C:.2f}: N={D:.3e}, Al={A:.3e}")
    print(f"    n={n:.3e}, p={p:.3e}; E_F-E_i={phi * kT:.4f} eV; s={s:.4f}")
print(f"N ratio, C-rich/Si-rich: {coupled[-1][1] / coupled[0][1]:.4f}")
print(f"Al ratio, C-rich/Si-rich: {coupled[-1][2] / coupled[0][2]:.4f}")
print(f"Square root of N*Al product: {sqrt(products[0]):.3e} cm^-3")
print(f"n-type to p-type crossover: mu_C={crossover:.4f} eV")
print("Weak N site preference (eV; fraction on Si sites; total slope):")
for mu_C, fraction_Si, measured in weak_results:
    print(f"  mu_C={mu_C:.2f}: {fraction_Si:.4f}; {measured:.4f}")
print("verified")
```

Printed output:

```
Temperature: 1800 K; kT: 0.15511 eV
SiC pair formation free energy g: -0.60 eV
Sites per sublattice: 5.00e+22 cm^-3
Intrinsic carrier density: 1.00e+17 cm^-3
Formation energies at mu_C=0: N 1.90, Al 1.50 eV
Full-range carbon activity ratio: 47.85 (no unit)
Slopes are d ln(concentration)/d(mu_C/kT), no unit
Enumerated slopes, fixed Fermi level: N -1.0000, Al 1.0000
Al slope with mu_Si held fixed: 0.0000
Precipitate-limited slopes: N -0.2499, Al 0.2500
Fixed intrinsic Fermi level (eV; cm^-3):
  mu_C=-0.60: N=1.146e+19, Al=6.595e+16
  mu_C=0.00: N=2.394e+17, Al=3.156e+18
One dopant alone, with neutrality (eV; cm^-3; slope):
  N, mu_C=-0.60: 1.066e+18; -0.5043
  N, mu_C=0.00: 1.300e+17; -0.6473
  Al, mu_C=-0.60: 5.120e+16; 0.8013
  Al, mu_C=0.00: 5.531e+17; 0.5154
Strong N-only doping, n_i=1e13 cm^-3: slope -0.5000
Both dopants, with neutrality (eV; cm^-3):
  mu_C=-0.60: N=1.373e+18, Al=5.504e+17
    n=8.346e+17, p=1.198e+16; E_F-E_i=0.3291 eV; s=0.3056
  mu_C=-0.40: N=1.019e+18, Al=7.416e+17
    n=3.097e+17, p=3.229e+16; E_F-E_i=0.1754 eV; s=0.1627
  mu_C=-0.20: N=8.693e+17, Al=8.693e+17
    n=1.000e+17, p=1.000e+17; E_F-E_i=-0.0000 eV; s=0.1032
  mu_C=0.00: N=7.416e+17, Al=1.019e+18
    n=3.229e+16, p=3.097e+17; E_F-E_i=-0.1754 eV; s=0.1627
N ratio, C-rich/Si-rich: 0.5401
Al ratio, C-rich/Si-rich: 1.8514
Square root of N*Al product: 8.693e+17 cm^-3
n-type to p-type crossover: mu_C=-0.2000 eV
Weak N site preference (eV; fraction on Si sites; total slope):
  mu_C=-0.60: 0.0030; -0.9937
  mu_C=-0.30: 0.1263; -0.7474
  mu_C=0.00: 0.8737; 0.7473
verified
```
